**Exposure for 99 per cent saturation with one-site Langmuir blocking**

The program tests the law θ = 1 − exp(−s₀N), where θ is the filled fraction of sites, s₀ the sticking probability on the empty surface and N the number of incident molecules per site. For s₀ = 0.01 it gives N = ln(100)/s₀ = 460.5 at 99 per cent coverage. It asserts agreement with random impacts on a lattice and with a sum of mean waiting times; a similar sum supports the value 4950 for mean-field two-site blocking. The Maxwell flux formula is compared with quadrature. For a TiCl₄ pulse at 0.010 Torr and 673 K, with a rough site density of 1.5 × 10¹⁴ cm⁻², the output gives a pulse of 70.3 ms and a dose of about 700 langmuir. A diffusion calculation coupled to the filling surface confirms delays of 4.14 ms and 6.14 ms for a gas layer initially full or empty of precursor, with the wall still receiving 460.5 impacts per site. Numerical integration of the desorption equation confirms the pulse time at 2.0 eV and the energy of 1.76 eV at which the coverage ceiling falls to 99 per cent.

## Numerical verification

```python
# Result under test: with one-site Langmuir blocking and initial sticking s0,
# coverage theta = 1 - exp(-s0*N), so 99 % coverage needs N = ln(100)/s0
# incident molecules per site (about 460 for s0 = 0.01).
# N: incident molecules per site; theta: filled fraction of sites.
# The example is a TiCl4 pulse on a flat TiN surface. SI units are used inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

s0 = 0.01
target = 0.99


def hits_needed(theta):
    return -np.log(1.0 - theta) / s0


N99 = hits_needed(target)

# --- Random hits on a lattice: only the microscopic rules are used ---
rng = np.random.default_rng(12345)
lattice_sites = 40000
filled = np.zeros(lattice_sites, dtype=bool)
hits_done = 0
lattice_results = []
for hits_per_site in (100.0, N99):
    hits_goal = int(round(hits_per_site * lattice_sites))
    while hits_done < hits_goal:
        batch = min(400000, hits_goal - hits_done)
        struck = rng.integers(0, lattice_sites, batch)
        would_stick = rng.random(batch) < s0
        filled[struck[would_stick]] = True  # a filled site stays filled
        hits_done += batch
    simulated = filled.mean()
    expected = 1.0 - np.exp(-s0 * hits_per_site)
    spread = np.sqrt(expected * (1.0 - expected) / lattice_sites)
    assert abs(simulated - expected) < 5.0 * spread
    lattice_results.append((hits_per_site, simulated, expected))

# --- Mean waiting times summed over every adsorption event ---
M = 200000
last_empty = int(round((1.0 - target) * M))
empty_one = np.arange(M, last_empty, -1, dtype=float)
N99_sum = np.sum(1.0 / (s0 * empty_one / M)) / M
assert abs(N99_sum / N99 - 1.0) < 1e-3  # finite-lattice error
empty_two = np.arange(M, last_empty, -2, dtype=float)
pair_empty = empty_two * (empty_two - 1.0) / (M * (M - 1.0))
N99_two_sum = np.sum(1.0 / (s0 * pair_empty)) / M
N99_two = target / (2.0 * s0 * (1.0 - target))
assert abs(N99_two_sum / N99_two - 1.0) < 3e-3  # finite-lattice error

# --- Example inputs ---
kB = const.k
torr = const.torr
T = 673.0
T_cold = 300.0
pressure = 0.01 * torr
site_density = 1.5e18           # per m^2, rough typical value
mass = (47.867 + 4 * 35.45) * const.atomic_mass
lattice_constant = 0.424e-9     # rough value for TiN, 4 Ti per cubic cell
thickness_per_cycle = site_density * lattice_constant**3 / 4.0


def flux_formula(p, temperature):
    return p / np.sqrt(2.0 * np.pi * mass * kB * temperature)


def flux_quadrature(p, temperature):
    width = np.sqrt(kB * temperature / mass)
    mean_inward = quad(lambda u: u * np.exp(-u * u / 2.0)
                       / np.sqrt(2.0 * np.pi), 0.0, 12.0)[0] * width
    return p / (kB * temperature) * mean_inward


for temperature in (T, T_cold):
    ratio = flux_formula(pressure, temperature) / flux_quadrature(
        pressure, temperature)
    assert abs(ratio - 1.0) < 1e-8

flux = flux_formula(pressure, T)
hit_rate = flux / site_density
t99 = N99 / hit_rate
dose = pressure * t99 / torr
t99_cold = N99 * site_density / flux_formula(pressure, T_cold)

# --- Neglected effect: diffusion of precursor through the carrier gas ---
diffusivity = 250e-4            # m^2/s at about 1 Torr, rough value
layer = 0.01                    # m
gas_density = pressure / (kB * T)
mean_speed = np.sqrt(8.0 * kB * T / (np.pi * mass))
extra_full = target * site_density * layer / (diffusivity * gas_density)
extra_empty = extra_full + layer**2 / (2.0 * diffusivity)
initial_ratio = s0 * mean_speed / 4.0 * layer / diffusivity
initial_wall_fraction = 1.0 / (1.0 + initial_ratio)


def pulse_time_with_diffusion(initial_fill):
    cells = 40
    dx = layer / cells

    def rates(t, y):
        c, theta = y[:-2], y[-2]
        uptake_speed = s0 * (1.0 - theta) * mean_speed / 4.0
        half_cell = 2.0 * diffusivity / dx
        wall = half_cell * c[0] / (half_cell + uptake_speed)
        toward_wall = np.empty(cells + 1)
        toward_wall[0] = uptake_speed * wall
        toward_wall[1:-1] = diffusivity * (c[1:] - c[:-1]) / dx
        toward_wall[-1] = half_cell * (1.0 - c[-1])
        dc = (toward_wall[1:] - toward_wall[:-1]) / dx
        dtheta = toward_wall[0] * gas_density / site_density
        dhits = wall * gas_density * mean_speed / 4.0 / site_density
        return np.concatenate((dc, [dtheta, dhits]))

    def reached(t, y):
        return y[-2] - target

    reached.terminal = True
    start = np.concatenate((np.full(cells, initial_fill), [0.0, 0.0]))
    run = solve_ivp(rates, (0.0, 5.0 * t99), start, method="BDF",
                    events=reached, rtol=1e-7, atol=1e-9)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0][-1]


time_full, wall_hits_full = pulse_time_with_diffusion(1.0)
time_empty, wall_hits_empty = pulse_time_with_diffusion(0.0)
assert abs((time_full - t99) / extra_full - 1.0) < 0.01
assert abs((time_empty - t99) / extra_empty - 1.0) < 0.01
assert abs(wall_hits_full / N99 - 1.0) < 1e-3
assert abs(wall_hits_empty / N99 - 1.0) < 1e-3

# --- Neglected effect: desorption during the pulse ---
attempt_rate = 1e13             # per s, usual rough size
E_des = 2.0                     # eV, illustrative
kT_eV = kB * T / const.e
fill_rate = s0 * hit_rate
k_des = attempt_rate * np.exp(-E_des / kT_eV)
ceiling = fill_rate / (fill_rate + k_des)
t99_des = -np.log(1.0 - target / ceiling) / (fill_rate + k_des)
E_limit = kT_eV * np.log(attempt_rate * target
                         / (fill_rate * (1.0 - target)))


def coverage_with_desorption(energy, duration):
    loss = attempt_rate * np.exp(-energy / kT_eV)
    run = solve_ivp(lambda t, y: fill_rate * (1.0 - y) - loss * y,
                    (0.0, duration), [0.0], rtol=1e-10, atol=1e-12)
    assert run.success
    return run.y[0, -1]


assert abs(coverage_with_desorption(E_des, t99_des) - target) < 1e-7
assert abs(coverage_with_desorption(E_limit, 30.0 / fill_rate)
           - target) < 1e-7

# --- Printed results ---
print(f"Initial sticking probability: {s0:.2f}")
print(f"ln(100): {np.log(100.0):.4f}")
for theta in (0.5, 0.9, 0.99, 0.999):
    print(f"Hits per site for coverage {theta:.3f}: "
          f"{hits_needed(theta):.1f}")
print(f"Hits per site for 0.99 without blocking: {target / s0:.1f}")
print(f"Blocking factor ln(100)/0.99: {N99 * s0 / target:.3f}")
print(f"Mean sticking over the pulse: {target / N99:.5f}")
print(f"Sticking at coverage 0.99: {s0 * (1 - target):.1e}")
print(f"Extra hits per site per factor 10: {np.log(10.0) / s0:.1f}")
for hits_per_site, simulated, expected in lattice_results:
    print(f"Lattice coverage at {hits_per_site:.1f} hits per site: "
          f"{simulated:.4f} (formula {expected:.4f})")
print(f"Waiting-time sum, one site: {N99_sum:.1f} hits per site")
print(f"Two-site blocking, formula: {N99_two:.0f} hits per site")
print(f"Two-site blocking, sum: {N99_two_sum:.0f} hits per site")
print(f"Wafer and gas temperature: {T:.0f} K")
print(f"TiCl4 partial pressure: {pressure / torr:.3f} Torr")
print(f"TiCl4 molecular mass: {mass / const.atomic_mass:.2f} u")
print(f"Site density: {site_density * 1e-4:.2e} cm^-2")
print(f"TiN lattice constant: {lattice_constant * 1e9:.3f} nm")
print(f"TiN thickness per cycle: {thickness_per_cycle * 1e9:.4f} nm")
print(f"Incident flux: {flux * 1e-4:.3e} cm^-2 s^-1")
print(f"Hits per site per second: {hit_rate:.0f} s^-1")
print(f"Incident molecules for 99 %: "
      f"{N99 * site_density * 1e-4:.3e} cm^-2")
print(f"Pulse time for 99 %: {t99 * 1e3:.1f} ms")
print(f"Dose for 99 %: {dose:.3e} Torr s")
print(f"Dose for 99 %: {dose * 1e6:.0f} langmuir")
print(f"Pulse time with gas at {T_cold:.0f} K: {t99_cold * 1e3:.1f} ms")
print(f"Diffusivity: {diffusivity * 1e4:.0f} cm^2/s")
print(f"Diffusion layer: {layer * 1e2:.1f} cm")
print(f"Precursor gas density: {gas_density * 1e-6:.3e} cm^-3")
print(f"Mean molecular speed: {mean_speed:.0f} m/s")
print(f"Initial uptake/diffusion speed ratio: {initial_ratio:.3f}")
print(f"Steady wall/bulk density, empty surface: "
      f"{initial_wall_fraction:.3f}")
print(f"Extra time, layer full at start: {extra_full * 1e3:.2f} ms")
print(f"Extra time, layer empty at start: {extra_empty * 1e3:.2f} ms")
print(f"Simulated pulse, layer full: {time_full * 1e3:.2f} ms")
print(f"Simulated pulse, layer empty: {time_empty * 1e3:.2f} ms")
print(f"Simulated wall hits per site, full: {wall_hits_full:.1f}")
print(f"Simulated wall hits per site, empty: {wall_hits_empty:.1f}")
print(f"Desorption attempt rate: {attempt_rate:.0e} s^-1")
print(f"Desorption energy: {E_des:.1f} eV")
print(f"Filling rate of empty sites: {fill_rate:.1f} s^-1")
print(f"Desorption rate: {k_des:.2e} s^-1")
print(f"Coverage ceiling with desorption: {ceiling:.5f}")
print(f"Pulse lengthening by desorption: {(t99_des / t99 - 1) * 100:.2f} %")
print(f"Energy at which the ceiling is 0.99: {E_limit:.2f} eV")
print("checks complete")
```

Output:

```
Initial sticking probability: 0.01
ln(100): 4.6052
Hits per site for coverage 0.500: 69.3
Hits per site for coverage 0.900: 230.3
Hits per site for coverage 0.990: 460.5
Hits per site for coverage 0.999: 690.8
Hits per site for 0.99 without blocking: 99.0
Blocking factor ln(100)/0.99: 4.652
Mean sticking over the pulse: 0.00215
Sticking at coverage 0.99: 1.0e-04
Extra hits per site per factor 10: 230.3
Lattice coverage at 100.0 hits per site: 0.6288 (formula 0.6321)
Lattice coverage at 460.5 hits per site: 0.9905 (formula 0.9900)
Waiting-time sum, one site: 460.5 hits per site
Two-site blocking, formula: 4950 hits per site
Two-site blocking, sum: 4949 hits per site
Wafer and gas temperature: 673 K
TiCl4 partial pressure: 0.010 Torr
TiCl4 molecular mass: 189.67 u
Site density: 1.50e+14 cm^-2
TiN lattice constant: 0.424 nm
TiN thickness per cycle: 0.0286 nm
Incident flux: 9.832e+17 cm^-2 s^-1
Hits per site per second: 6555 s^-1
Incident molecules for 99 %: 6.908e+16 cm^-2
Pulse time for 99 %: 70.3 ms
Dose for 99 %: 7.026e-04 Torr s
Dose for 99 %: 703 langmuir
Pulse time with gas at 300 K: 46.9 ms
Diffusivity: 250 cm^2/s
Diffusion layer: 1.0 cm
Precursor gas density: 1.435e+14 cm^-3
Mean molecular speed: 274 m/s
Initial uptake/diffusion speed ratio: 0.274
Steady wall/bulk density, empty surface: 0.785
Extra time, layer full at start: 4.14 ms
Extra time, layer empty at start: 6.14 ms
Simulated pulse, layer full: 74.39 ms
Simulated pulse, layer empty: 76.39 ms
Simulated wall hits per site, full: 460.5
Simulated wall hits per site, empty: 460.5
Desorption attempt rate: 1e+13 s^-1
Desorption energy: 2.0 eV
Filling rate of empty sites: 65.5 s^-1
Desorption rate: 1.05e-02 s^-1
Coverage ceiling with desorption: 0.99984
Pulse lengthening by desorption: 0.33 %
Energy at which the ceiling is 0.99: 1.76 eV
checks complete
```
